# Onset of Synchrony in Noisy, Globally Coupled Phase Oscillators: a program that tests the result

```python
# Result under test: for N -> infinity phase oscillators
#   d theta_i = omega_i dt + (K/N) sum_j sin(theta_j - theta_i) dt + sqrt(2 D) dW_i
# with Lorentzian frequencies of half-width gamma (half maximum), the uniform
# incoherent state loses linear stability at K = 2 (gamma + D).
# Z is the mean of exp(i theta).  All rates are divided by 2 pi and given in MHz,
# so the matching unit of time is 1/(2 pi MHz).  Frequencies are measured from
# the centre of the distribution (rotating frame).
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(7)
N_THETA = 6
theta = 2 * np.pi * np.arange(N_THETA) / N_THETA
harmonic = np.fft.fftfreq(N_THETA, 1 / N_THETA)
first_derivative = np.where(np.abs(harmonic) == N_THETA // 2, 0, harmonic)


def lorentz_nodes(gamma, count):
    """Equal-weight quantiles of the Lorentzian distribution."""
    u = (np.arange(count) + 0.5) / count - 0.5
    return gamma * np.tan(np.pi * u), np.full(count, 1 / count)


def density_jacobian(freq, weight, D, K, lag=0.0):
    """Numerical linearization of the nonlinear phase-density equation."""
    def rate(rho):
        Z = (2 * np.pi / N_THETA) * np.einsum(
            'bkj,k,j->b', rho, weight, np.exp(1j * theta))
        drive = np.imag(Z[:, None, None] * np.exp(-1j * (theta + lag)))
        flux = (freq[:, None] + K * drive) * rho
        return np.real(np.fft.ifft(-1j * first_derivative * np.fft.fft(flux)
                                   - harmonic**2 * D * np.fft.fft(rho)))
    size = len(freq) * N_THETA
    step = np.eye(size).reshape(size, len(freq), N_THETA)
    uniform = 1 / (2 * np.pi)
    # the rate is quadratic in rho, so the central difference has no step error
    change = (rate(uniform + step) - rate(uniform - step)) / 2
    return change.reshape(size, size).T


def density_growth(freq, weight, D, K, lag=0.0):
    """Largest growth rate among perturbations that keep the normalization."""
    J = density_jacobian(freq, weight, D, K, lag)
    norm_part = np.kron(np.eye(len(freq)), np.ones((N_THETA, N_THETA)) / N_THETA)
    return np.linalg.eigvals(J - 10 * norm_part).real.max()


# ---------- example inputs (rough values, vortex spin-torque oscillators) ----
f0 = 300.0            # MHz
gamma = 0.30          # MHz
linewidth = 0.20      # MHz, full width at half maximum of one free device
D = linewidth / 2     # MHz
Kc = 2 * (gamma + D)
K_above, K_below = 1.0, 0.7

# spectrum of a free device with correlation exp(-D t): half height at linewidth/2
def spectrum(x):
    return quad(lambda t: np.exp(-D * t) * np.cos(x * t), 0, 300, limit=400)[0]
half_height = spectrum(linewidth / 2) / spectrum(0.0)
assert abs(half_height - 0.5) < 1e-6

# ---------- Lorentzian average of the resonance denominator -----------------
def lorentz(w):
    return gamma / np.pi / (w * w + gamma**2)
p = 0.15 + 0.20j
re_part = quad(lambda w: lorentz(w) * (1 / (p - 1j * w)).real, -np.inf, np.inf,
               limit=400)[0]
im_part = quad(lambda w: lorentz(w) * (1 / (p - 1j * w)).imag, -np.inf, np.inf,
               limit=400)[0]
assert abs(re_part + 1j * im_part - 1 / (p + gamma)) < 1e-6

# ---------- threshold from the linearized density equation ------------------
threshold_table = []
for g_test, D_test in [(0.30, 0.10), (0.10, 0.30), (0.20, 0.20)]:
    nodes, weights = lorentz_nodes(g_test, 48)
    found = brentq(lambda K: density_growth(nodes, weights, D_test, K),
                   0.2, 3.0, xtol=1e-7)
    assert abs(found - 2 * (g_test + D_test)) < 1e-5
    threshold_table.append((g_test, D_test, found))

nodes, weights = lorentz_nodes(gamma, 48)
growth_above = density_growth(nodes, weights, D, K_above)
growth_below = density_growth(nodes, weights, D, K_below)
assert abs(growth_above - (K_above / 2 - gamma - D)) < 1e-5
assert abs(growth_below - (K_below / 2 - gamma - D)) < 1e-5

# ---------- decay for K < 2 gamma, where no discrete mode exists ------------
K_weak, width = 0.40, 0.10   # initial first moment: width^2/(width^2 + omega^2)
J_weak = density_jacobian(nodes, weights, D, K_weak)
shape = width**2 / (width**2 + nodes**2)
start = (shape[:, None] * np.cos(theta) / np.pi).ravel()


def free_mean(t):
    return np.exp(-D * t) * gamma * width**2 / (width**2 - gamma**2) * (
        np.exp(-gamma * t) / gamma - np.exp(-width * t) / width)


decay_rows = []
for t in (2.0, 6.0, 12.0):
    rho = (expm(J_weak * t) @ start).reshape(len(nodes), N_THETA)
    Z_density = (2 * np.pi / N_THETA) * np.sum(
        weights[:, None] * rho * np.exp(1j * theta)).real
    memory = quad(lambda s: np.exp((K_weak / 2 - gamma - D) * (t - s))
                  * free_mean(s), 0, t)[0]
    Z_formula = free_mean(t) + K_weak / 2 * memory
    assert abs(Z_density - Z_formula) < 5e-3 * free_mean(0.0)
    decay_rows.append((t, Z_density / free_mean(0.0), Z_formula / free_mean(0.0)))

# ---------- direct simulation of the stochastic oscillators -----------------
def langevin_rate(K, Z_start, count=200000, dt=0.05, steps=100):
    omega = lorentz_nodes(gamma, count)[0]
    u = rng.uniform(0, 2 * np.pi, count)
    phase = u - 2 * Z_start * np.sin(u)
    size = []
    for _ in range(steps + 1):
        c, s = np.cos(phase), np.sin(phase)
        X, Y = c.mean(), s.mean()
        size.append(np.hypot(X, Y))
        phase += (omega + K * (Y * c - X * s)) * dt
        phase += np.sqrt(2 * D * dt) * rng.standard_normal(count)
    return np.log(size[-1] / size[0]) / (steps * dt)


K_high, K_low = 1.5 * Kc, 0.5 * Kc
sim_high = langevin_rate(K_high, 0.05)
sim_low = langevin_rate(K_low, 0.20)
# tolerance: finite sample, finite amplitude and finite time step
assert abs(sim_high - (K_high / 2 - gamma - D)) < 0.03
assert abs(sim_low - (K_low / 2 - gamma - D)) < 0.03

# ---------- neglected effect: delay of the shared line ----------------------
delay_ns = 0.5
lag = 2 * np.pi * f0 * 1e6 * delay_ns * 1e-9
Kc_lag = Kc / np.cos(lag)
lag_nodes, lag_weights = lorentz_nodes(gamma, 80)
assert abs(density_growth(lag_nodes, lag_weights, D, Kc_lag, lag)) < 1e-3

# ---------- neglected effect: finite amplitude relaxation -------------------
relax = 5.0           # MHz, amplitude relaxation rate over 2 pi


def amplitude_root(K, nu):
    """s = growth + gamma + D for coupling whose lag is compensated."""
    beta = np.arctan(nu)
    roots = np.roots([1, relax - K * np.exp(1j * beta) * np.cos(beta),
                      -K * relax / 2])
    return roots[np.argmax(roots.real)]


def amplitude_simulation(K, nu, dt=0.025):
    """Growth of the mean of noiseless nonlinear oscillators, two-variable model."""
    beta = np.arctan(nu)
    omega = nodes[:, None]
    u = 2 * np.pi * np.arange(8) / 8
    c = np.exp(1j * (u - 2e-6 * np.sin(u)))[None, :] * np.ones_like(omega)

    def rate(c):
        own = 1j * omega + relax / 2 * (1 + 1j * nu) * (1 - np.abs(c)**2)
        return own * c + K * np.cos(beta) * np.exp(1j * beta) * c.mean()
    means = []
    for n in range(1001):
        if n in (600, 1000):
            means.append(c.mean())
        k1 = rate(c)
        k2 = rate(c + dt / 2 * k1)
        k3 = rate(c + dt / 2 * k2)
        k4 = rate(c + dt * k3)
        c = c + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return np.log(means[1] / means[0]) / (400 * dt)


Kc_amp = {}
for nu in (0.0, 2.0):
    simulated = amplitude_simulation(1.2, nu)
    assert abs(simulated - (amplitude_root(1.2, nu) - gamma)) < 3e-3
    Kc_amp[nu] = brentq(lambda K: amplitude_root(K, nu).real - gamma - D, 0.2, 3)

# ---------- neglected effect: Gaussian spread of equal half-width -----------
sigma = gamma / np.sqrt(2 * np.log(2))
def gauss(w):
    return np.exp(-w * w / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
overlap = quad(lambda w: gauss(w) * D / (D**2 + w * w), -8 * sigma, 8 * sigma,
               points=[0.0], limit=200)[0]
Kc_gauss = 2 / overlap
g_nodes = np.linspace(-5 * sigma, 5 * sigma, 53)
g_weights = gauss(g_nodes) / gauss(g_nodes).sum()
assert abs(density_growth(g_nodes, g_weights, D, Kc_gauss)) < 1e-4

# ---------- neglected effects: temperature of use, finite array -------------
Kc_hot = 2 * (gamma + D * 400 / 300)
N_array, draws = 64, 60
drawn = []
for _ in range(draws):
    omega = gamma * np.tan(np.pi * (rng.random(N_array) - 0.5))
    free = np.diag(1j * omega - D)
    link = np.ones((N_array, N_array)) / (2 * N_array)
    drawn.append(brentq(lambda K: np.linalg.eigvals(free + K * link).real.max(),
                        D, 8.0, xtol=1e-3))
low16, median, high84 = np.percentile(drawn, [16, 50, 84])

# ---------- printed numbers --------------------------------------------------
to_per_us = 2 * np.pi
print("All rates are divided by 2 pi unless marked")
print(f"oscillator frequency: {f0:.0f} MHz")
print(f"spread half-width gamma: {gamma:.2f} MHz")
print(f"free linewidth, full width: {linewidth:.2f} MHz")
print(f"phase diffusion D: {D:.2f} MHz")
print(f"threshold 2(gamma+D): {Kc:.3f} MHz")
print(f"threshold as angular rate: {Kc * to_per_us:.3f} rad/us")
print(f"noise-free threshold 2 gamma: {2 * gamma:.3f} MHz")
for g_test, D_test, found in threshold_table:
    print(f"density eq., gamma={g_test:.2f} D={D_test:.2f}: Kc={found:.5f} MHz")
for K, rate in ((K_above, growth_above), (K_below, growth_below)):
    print(f"K={K:.2f} MHz: growth rate {rate:+.4f} MHz")
    print(f"  angular {rate * to_per_us:+.3f} 1/us, "
          f"e-fold time {1 / abs(rate * to_per_us):.2f} us")
print(f"K={K_weak:.2f} MHz (< 2 gamma), initial width {width:.2f} MHz:")
for t, a, b in decay_rows:
    print(f"  t={t / to_per_us:.3f} us: Z/Z0 density {a:.4f}, formula {b:.4f}")
print("Stochastic simulation, 200000 oscillators:")
for K, rate in ((K_high, sim_high), (K_low, sim_low)):
    print(f"  K={K:.2f}: rate {rate:+.4f}, theory {K / 2 - gamma - D:+.4f} MHz")
print("Neglected effects:")
print(f"line delay {delay_ns:.1f} ns: lag {np.degrees(lag):.1f} deg")
print(f"  threshold with lag: {Kc_lag:.3f} MHz")
print(f"amplitude relaxation rate: {relax:.1f} MHz")
for nu, value in Kc_amp.items():
    print(f"  nu={nu:.0f}: threshold {value:.3f} MHz ({100 * (value / Kc - 1):+.1f} %)")
print(f"Gaussian spread, same half-width: {Kc_gauss:.3f} MHz")
print(f"400 K instead of 300 K, D prop. to T: {Kc_hot:.3f} MHz")
print(f"{draws} random arrays of {N_array} devices:")
print(f"  median threshold {median:.3f} MHz")
print(f"  16 to 84 percent range {low16:.3f} to {high84:.3f} MHz")
print(f"  uncoupled rms |Z| = N^(-1/2): {N_array**-0.5:.3f}")
print("no test failed")
```

It prints:

```
All rates are divided by 2 pi unless marked
oscillator frequency: 300 MHz
spread half-width gamma: 0.30 MHz
free linewidth, full width: 0.20 MHz
phase diffusion D: 0.10 MHz
threshold 2(gamma+D): 0.800 MHz
threshold as angular rate: 5.027 rad/us
noise-free threshold 2 gamma: 0.600 MHz
density eq., gamma=0.30 D=0.10: Kc=0.80000 MHz
density eq., gamma=0.10 D=0.30: Kc=0.80000 MHz
density eq., gamma=0.20 D=0.20: Kc=0.80000 MHz
K=1.00 MHz: growth rate +0.1000 MHz
  angular +0.628 1/us, e-fold time 1.59 us
K=0.70 MHz: growth rate -0.0500 MHz
  angular -0.314 1/us, e-fold time 3.18 us
K=0.40 MHz (< 2 gamma), initial width 0.10 MHz:
  t=0.318 us: Z/Z0 density 1.0723, formula 1.0725
  t=0.955 us: Z/Z0 density 0.8405, formula 0.8433
  t=1.910 us: Z/Z0 density 0.4168, formula 0.4173
Stochastic simulation, 200000 oscillators:
  K=1.20: rate +0.1878, theory +0.2000 MHz
  K=0.40: rate -0.2115, theory -0.2000 MHz
Neglected effects:
line delay 0.5 ns: lag 54.0 deg
  threshold with lag: 1.361 MHz
amplitude relaxation rate: 5.0 MHz
  nu=0: threshold 0.745 MHz (-6.9 %)
  nu=2: threshold 0.840 MHz (+5.0 %)
Gaussian spread, same half-width: 0.542 MHz
400 K instead of 300 K, D prop. to T: 0.867 MHz
60 random arrays of 64 devices:
  median threshold 0.759 MHz
  16 to 84 percent range 0.670 to 0.856 MHz
  uncoupled rms |Z| = N^(-1/2): 0.125
no test failed
```
